# The Mermin-Wagner Bound for the Heisenberg Model in Two Dimensions: a program that tests the result

```python
"""Mermin-Wagner bound for the Heisenberg model, tested numerically.

H = -1/2 sum_ij J_ij S_i.S_j - h sum_j eta_j Sz_j,  |eta_j| <= 1
m = (1/N) sum_j eta_j <Sz_j>,  beta = 1/kT,  v = cell area
M = max_e sum_R |J(R)| (e.R)^2,  rho = S(2S+1) M/2
Result in two dimensions, with a disc of radius k0 inside the zone:
m^2 <= pi rho beta S(S+1) / (v ln(1 + rho k0^2/(2 S |h|))).
Cluster tests use lattice constant 1 and energies in units of J.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq

rng = np.random.default_rng(4)


def test_bogoliubov(samples=200, dim=7):
    """Spectral inner product against thermal commutators."""
    largest = 0.0
    for _ in range(samples):
        X, A, C = (rng.normal(size=(dim, dim))
                   + 1j * rng.normal(size=(dim, dim)) for _ in range(3))
        H = (X + X.conj().T) / 2
        beta = rng.uniform(0.05, 2.0)
        E, U = np.linalg.eigh(H)
        w = np.exp(-beta * (E - E[0]))
        w /= w.sum()
        dens = (U * w) @ U.conj().T
        gap = E[:, None] - E[None, :]
        np.fill_diagonal(gap, 1.0)
        kernel = (w[None, :] - w[:, None]) / gap

        def inner(P, Q):
            p, q = U.conj().T @ P @ U, U.conj().T @ Q @ U
            return np.sum(p.conj() * q * kernel)

        def mean(P):
            return np.trace(dens @ P)

        Ad, Cd = A.conj().T, C.conj().T
        B = Cd @ H - H @ Cd
        CH = C @ H - H @ C
        double = mean(CH @ Cd - Cd @ CH)
        assert np.isclose(inner(A, B), mean(Cd @ Ad - Ad @ Cd), atol=1e-9)
        assert np.isclose(inner(B, B), double, atol=1e-9)
        anti = mean(A @ Ad + Ad @ A).real
        assert inner(A, A).real <= beta / 2 * anti + 1e-10
        left = abs(mean(C @ A - A @ C))**2
        right = beta / 2 * anti * double.real
        assert left <= right * (1 + 1e-10)
        largest = max(largest, left / right)
    return largest


def minimal_image(d, shape):
    L = np.array(shape)
    return (np.array(d) + L // 2) % L - L // 2


class Cluster:
    """Thermal state of a periodic cluster with odd side lengths."""

    def __init__(self, S, shape, exchange, h, kT, K=(0, 0), easy_axis=0.0):
        self.S, self.h, self.kT = S, h, kT
        self.sites = np.array(list(itertools.product(*map(range, shape))))
        self.N = N = len(self.sites)
        self.eta = np.cos(self.sites @ np.array(K))
        mz = np.arange(S, -S - 1, -1)
        d = len(mz)
        plus = np.diag(np.sqrt(S * (S + 1) - mz[1:] * (mz[1:] + 1)), 1)
        self.Sp = [np.kron(np.kron(np.eye(d**i), plus),
                           np.eye(d**(N - 1 - i))) for i in range(N)]
        self.sz = [np.kron(np.kron(np.ones(d**i), mz),
                           np.ones(d**(N - 1 - i))) for i in range(N)]
        self.J = np.zeros((N, N))
        H = np.diag(-h * sum(e * z for e, z in zip(self.eta, self.sz)))
        for i in range(N):
            for j in range(i):
                R = minimal_image(self.sites[i] - self.sites[j], shape)
                J = exchange.get(int(R @ R), 0.0)
                self.J[i, j] = self.J[j, i] = J
                if J != 0:
                    flip = self.Sp[i] @ self.Sp[j].T
                    H -= J * (flip + flip.T) / 2
                    H -= np.diag(J * (1 + easy_axis) * self.sz[i] * self.sz[j])
        self.H = H
        E, U = np.linalg.eigh(H)
        w = np.exp(-(E - E[0]) / kT)
        self.dens = (U * (w / w.sum())) @ U.T
        self.p = np.diag(self.dens)
        self.m = sum(e * (self.p @ z) for e, z in zip(self.eta, self.sz)) / N
        self.ks = 2 * np.pi * np.array(
            [minimal_image(n, shape) for n in self.sites]) / np.array(shape)
        moment = np.zeros((2, 2))
        for site in self.sites:
            R = minimal_image(site, shape)
            moment += abs(exchange.get(int(R @ R), 0.0)) * np.outer(R, R)
        self.rho = S * (2 * S + 1) / 2 * np.linalg.eigvalsh(moment)[-1]

    def double_commutator(self, C):
        X = C @ self.H - self.H @ C
        return np.sum((self.dens @ X - X @ self.dens) * C.conj()).real

    def summed_inequality(self):
        k2 = np.sum(self.ks**2, axis=1)
        left = self.m**2 * np.mean(
            1 / (self.rho * k2 + 2 * abs(self.h * self.m)))
        right = self.S * (self.S + 1) / (4 * self.kT)
        assert left <= right
        return left / right

    def check_all_k(self):
        N, S = self.N, self.S
        corr = np.zeros((N, N))
        for i in range(N):
            dp = self.dens @ self.Sp[i]
            for j in range(N):
                if i != j:
                    zz = self.p @ (self.sz[i] * self.sz[j])
                    corr[i, j] = 2 * zz + np.sum(dp * self.Sp[j])
        total, error = 0.0, 0.0
        for k in self.ks:
            phase = np.exp(-1j * self.sites @ k)
            C = sum(c * s for c, s in zip(phase, self.Sp))
            A = sum(e * c.conjugate() * s.T
                    for e, c, s in zip(self.eta, phase, self.Sp))
            D = self.double_commutator(C)
            angle = (self.sites[:, None] - self.sites[None]) @ k
            formula = (np.sum(self.J * (1 - np.cos(angle)) * corr)
                       + 2 * self.h * N * self.m)
            error = max(error, abs(D - formula))
            comm = np.sum((self.dens @ C - C @ self.dens) * A.T)
            assert abs(comm - 2 * N * self.m) < 1e-9
            F = np.sum((self.dens @ A + A @ self.dens) * A.conj()).real
            assert abs(comm)**2 <= F * D / (2 * self.kT) * (1 + 1e-9)
            assert D <= N * (self.rho * (k @ k)
                             + 2 * abs(self.h * self.m)) + 1e-9
            total += F
        assert error < 1e-9
        assert total <= 2 * N**2 * S * (S + 1) + 1e-9
        return error


largest = test_bogoliubov()
print(f"Bogoliubov, 200 random cases: largest left/right = {largest:.3f}")

frustrated = Cluster(0.5, (3, 3), {1: -1.0, 2: 0.4}, 0.3, 0.7,
                     K=(2 * np.pi / 3, 0))
err_half = frustrated.check_all_k()
ratio_half = frustrated.summed_inequality()
spin_one = Cluster(1, (5, 1), {1: 1.0, 4: -0.3}, 0.2, 0.8)
err_one = spin_one.check_all_k()
ratio_one = spin_one.summed_inequality()
print(f"3x3 spin-1/2, modulated field: m = {frustrated.m:.4f}")
print(f"  double-commutator error / J = {err_half:.1e}")
print(f"  summed inequality left/right = {ratio_half:.4f}")
print(f"5-site spin-1 ring: m = {spin_one.m:.4f}")
print(f"  double-commutator error / J = {err_one:.1e}")
print(f"  summed inequality left/right = {ratio_one:.4f}")

cold = Cluster(0.5, (3, 3), {1: 1.0}, 1e-3, 0.1)
print(f"Cold 3x3 ferromagnet (kT/J=0.1, h/J=0.001): m = {cold.m:.5f}")
print(f"  summed inequality left/right = {cold.summed_inequality():.4f}")

# Easy-axis exchange breaks the rotation symmetry used at k = 0.
axis = Cluster(0.5, (3, 3), {1: 1.0}, 1e-3, 0.5, easy_axis=0.5)
remainder = (axis.double_commutator(sum(axis.Sp)) / axis.N
             - 2 * axis.h * axis.m)
assert remainder > 0.01
print(f"Easy axis +50%: k=0 exchange remainder / (N J) = {remainder:.4f}")

# Disc integral and convergence of finite-lattice sums, rho = v = 1.
b = 0.01
disc = quad(lambda k: k / (k * k + b) / (2 * np.pi), 0, np.pi)[0]
disc_formula = np.log(1 + np.pi**2 / b) / (4 * np.pi)
assert abs(disc - disc_formula) < 1e-8


def zone_average(L):
    k = 2 * np.pi * (np.arange(L) - L // 2) / L
    return np.mean(1 / (k[:, None]**2 + k[None]**2 + b))


zone = zone_average(400)
assert abs(zone - zone_average(800)) < 1e-4 and zone > disc
print(f"Zone average at b=0.01: full = {zone:.4f}, disc = {disc:.4f}")

# One-dimensional bound for S=1/2, J=a=kT=1, hence rho=1.
for h in (1e-3, 1e-1):
    ring = Cluster(0.5, (9, 1), {1: 1.0}, h, 1.0)
    integral = quad(lambda k: 1 / (k * k + h) / np.pi, 0, np.pi,
                    points=[np.sqrt(h)])[0]
    arctan = np.arctan(np.pi / np.sqrt(h))
    assert np.isclose(integral, arctan / (np.pi * np.sqrt(h)), rtol=1e-7)
    bound_1d = (np.pi * 0.75 * np.sqrt(2 * h) / (4 * arctan))**(2 / 3)
    assert ring.m < bound_1d
    print(f"9-site ring, h/J={h:g}: m = {ring.m:.5f}, "
          f"1D bound = {bound_1d:.4f}")

# Square-lattice exchange R^-alpha, wave vector along x.
X = 400000
x = np.arange(1, X + 1, dtype=float)


def exchange_function(alpha):
    from scipy.special import gamma
    c = np.sqrt(np.pi) * gamma((alpha - 1) / 2) / gamma(alpha / 2)
    g = c * x**(1 - alpha)
    y = np.arange(-3000, 3001)
    for i in range(10):
        g[i] = (np.sum((x[i]**2 + y**2)**(-alpha / 2))
                + 2 * 3000.5**(1 - alpha) / (alpha - 1))
    tail = 2 * c * X**(2 - alpha) / (alpha - 2)
    return lambda k: 4 * np.sum(np.sin(k * x / 2)**2 * g) + tail


print("Decade parts of integral k dk/eps: 0.1-1, 0.01-0.1, 0.001-0.01")
decades = {}
for alpha in (3.0, 4.0, 5.0):
    eps = exchange_function(alpha)
    parts = []
    for top in (0, -1, -2):
        u = np.linspace(top - 1, top, 9) * np.log(10)
        parts.append(simpson([np.exp(2 * s) / eps(np.exp(s)) for s in u],
                             x=u))
    decades[alpha] = parts
    print(f"  alpha={alpha:.0f}: " + ", ".join(f"{p:.5f}" for p in parts))
    if alpha == 4.0:
        step = eps(0.001) / 0.001**2 - eps(0.002) / 0.002**2
        assert abs(step - np.pi / 2 * np.log(2)) < 0.01
        print(f"  alpha=4: rise of eps/k^2 on halving k = {step:.4f}")
assert abs(decades[3.0][2] / decades[3.0][1] - 0.1) < 0.01
assert abs(decades[5.0][2] / decades[5.0][1] - 1) < 0.03

# Worked square-lattice example.
S, J, a, T = 0.5, 0.010, 4.0, 300.0
kT = const.k * T / const.e
M = 2 * J * a**2
rho = S * (2 * S + 1) * M / 2
k0 = np.pi / a
prefactor2 = np.pi * rho * S * (S + 1) / (kT * a**2)
h_scale = rho * k0**2 / (2 * S)


def closed_bound(h):
    return np.sqrt(prefactor2 / np.log1p(h_scale / h))


def lattice_average(b):
    """Zone average of 1/(full exchange bound + b), ky done analytically."""
    low = 1e-3 * np.sqrt(b / J)

    def f(u):
        k = np.exp(u)
        q = 4 * J * np.sin(k / 2)**2 + b
        return k / np.sqrt(q * (q + 4 * J)) / np.pi
    inside = low / np.sqrt(b * (b + 4 * J)) / np.pi
    return inside + quad(f, np.log(low), np.log(np.pi), limit=300)[0]


# Check the analytic ky integral by a direct two-dimensional sum.
q = 2 * np.pi * np.arange(600) / 600
direct = np.mean(1 / (2 * J * (2 - np.cos(q)[:, None] - np.cos(q)[None])
                      + 0.01 * J))
assert np.isclose(direct, lattice_average(0.01 * J), rtol=1e-5)


def sharp_bound(h):
    return brentq(lambda m: m * m * lattice_average(2 * h * m)
                  - S * (S + 1) / (4 * kT), 1e-5, 2.0)


print(f"Example: S = {S}, J = {J:.3f} eV, a = {a:.1f} angstrom, T = {T:.0f} K")
print(f"kT = {kT:.5f} eV")
print(f"M = {M:.3f} eV angstrom^2, rho = {rho:.3f} eV angstrom^2")
print(f"k0 = {k0:.4f} 1/angstrom, rho k0^2/(2S) = {h_scale:.5f} eV")
print(f"Numerator of m^2 bound = {prefactor2:.4f}")
sharp = {}
for h in (1e-3, 1e-6, 1e-12, 1e-24):
    sharp[h] = sharp_bound(h)
    assert sharp[h] <= closed_bound(h)
    print(f"h = {h:.0e} eV: bound = {closed_bound(h):.4f}, "
          f"sharper bound = {sharp[h]:.4f}")
slope = (sharp[1e-24]**-2 - sharp[1e-12]**-2) / np.log(1e12)
assert abs(slope * prefactor2 - 1) < 0.03
print(f"Slope of 1/bound^2 in ln(1/h): sharper = {slope:.4f}, "
      f"closed law = {1 / prefactor2:.4f}")

small = Cluster(S, (3, 3), {1: 1.0}, 1e-3 / J, kT / J)
assert small.m < closed_bound(1e-3)
print(f"3x3 cluster at h = 1e-03 eV: m = {small.m:.4f}")
h_useful = brentq(lambda h: closed_bound(h) - S, 1e-8, 1.0)
muB = const.physical_constants["Bohr magneton in eV/T"][0]
print(f"Bound equals S at h = {h_useful:.5f} eV")
print(f"  same field for g=2: {h_useful / (2 * muB):.1f} T")
log10_h = np.log10(h_scale) - prefactor2 / 0.05**2 / np.log(10)
print(f"Bound equals 0.05 at log10(h/eV) = {log10_h:.1f}")
print("verified")
```

Printed output:

```
Bogoliubov, 200 random cases: largest left/right = 0.087
3x3 spin-1/2, modulated field: m = 0.0226
  double-commutator error / J = 4.2e-17
  summed inequality left/right = 0.0158
5-site spin-1 ring: m = 0.2515
  double-commutator error / J = 8.9e-16
  summed inequality left/right = 0.2061
Cold 3x3 ferromagnet (kT/J=0.1, h/J=0.001): m = 0.00917
  summed inequality left/right = 0.2716
Easy axis +50%: k=0 exchange remainder / (N J) = 0.8475
Zone average at b=0.01: full = 0.5662, disc = 0.5487
9-site ring, h/J=0.001: m = 0.00037, 1D bound = 0.0658
9-site ring, h/J=0.1: m = 0.03674, 1D bound = 0.3178
Decade parts of integral k dk/eps: 0.1-1, 0.01-0.1, 0.001-0.01
  alpha=3: 0.15695, 0.01445, 0.00143
  alpha=4: 0.58486, 0.29969, 0.20295
  alpha=4: rise of eps/k^2 on halving k = 1.0888
  alpha=5: 1.16161, 1.03205, 1.02080
Example: S = 0.5, J = 0.010 eV, a = 4.0 angstrom, T = 300 K
kT = 0.02585 eV
M = 0.320 eV angstrom^2, rho = 0.160 eV angstrom^2
k0 = 0.7854 1/angstrom, rho k0^2/(2S) = 0.09870 eV
Numerator of m^2 bound = 0.9114
h = 1e-03 eV: bound = 0.4450, sharper bound = 0.3909
h = 1e-06 eV: bound = 0.2815, sharper bound = 0.2615
h = 1e-12 eV: bound = 0.1897, sharper bound = 0.1820
h = 1e-24 eV: bound = 0.1312, sharper bound = 0.1282
Slope of 1/bound^2 in ln(1/h): sharper = 1.1111, closed law = 1.0972
3x3 cluster at h = 1e-03 eV: m = 0.0141
Bound equals S at h = 0.00265 eV
  same field for g=2: 22.9 T
Bound equals 0.05 at log10(h/eV) = -159.3
verified
```
